# Oxide-to-silicon selectivity from carbon balances of a fluorocarbon film, part 1

(Sections cited here and not found follow in the second part.)

## Steady films and steady selectivity

The steady selectivity of an etch through a fluorocarbon film can depend on very few combinations of parameters, and counting dimensions shows which. Let carbon reach the surface with a net deposition flux \(D\). Let \(L\) be the largest flux at which the plasma can remove carbon from the film, and \(C\) the largest flux of carbon that oxygen released from the oxide can carry away. All three are carbon atoms per area and time. The plasma's ability to etch decays inside the film over a length \(\lambda\), and the bare substrates etch at speeds \(v_{\rm ox}\) and \(v_{\rm Si}\). If the amount of carbon is counted as a dimension of its own, beside length and time, these six quantities contain three independent dimensions and so form three dimensionless groups:

\[
d=\frac{D}{L},\qquad a=\frac{C}{L},\qquad S_0=\frac{v_{\rm ox}}{v_{\rm Si}} .
\]

The carbon density \(n_C\) of the film is absent because it multiplies the rate of change of the thickness, which vanishes in a steady state. The length \(\lambda\) is present but cannot appear in a dimensionless answer, since no other length is left to compare it with. If each substrate etches at its bare speed times a factor fixed by its film, then \(S_0\) enters as a prefactor, and the selectivity, meaning the ratio of the two thickness rates, has the form

\[
S=S_0\,G(d,a).
\]

Doubling \(D\), \(L\) and \(C\) together at fixed \(S_0\) therefore changes no steady selectivity. What remains is to find \(G\), and for that the carbon balances are needed.

The film is taken as uniform, with thickness \(h\). Ions and reactive fluorine are represented together by one quantity, the activation, normalized to 1 at the top of the film. In a thin layer at depth \(z\) a fraction \(dz/\lambda\) of the local activation \(I\) is absorbed, so that

\[
\frac{dI}{dz}=-\frac{I}{\lambda},\qquad I(0)=1,\qquad I(z)=e^{-z/\lambda}.
\]

The fraction that reaches the substrate is

\[
u=e^{-h/\lambda},\qquad 0<u\le 1,
\]

and the fraction absorbed in the film is

\[
\int_0^h \frac{e^{-z/\lambda}}{\lambda}\,dz
=\left[-e^{-z/\lambda}\right]_0^h=1-u .
\]

Two uses of the activation follow. What is absorbed in the film removes carbon, in proportion to the amount absorbed, at the flux \(L(1-u)\). This defines \(L\): it is the removal flux from a film so thick that nothing gets through. What is transmitted etches the substrate, at the speed \(v_s u\), where \(s\) stands for oxide or silicon. A thin film thus loses little carbon to the plasma and lets the substrate etch quickly, while a thick film does the reverse. Using one \(\lambda\) for film removal and for both substrates is an assumption, and its consequences are worked out in the second half.

Silicon gives the film nothing that removes carbon. Its balance is arrival minus removal,

\[
n_C\frac{dh}{dt}=D-L(1-u)\qquad\text{(silicon)}.
\]

Oxide does give such a supply. If it contains \(n_{\rm ox}\) formula units of SiO\(_2\) per volume, then etching at the speed \(v_{\rm ox}u\) releases \(n_{\rm ox}v_{\rm ox}u\) formula units per area and time, and twice as many oxygen atoms. Let each oxygen atom remove \(\eta\) carbon atoms on average. If all of it leaves as CO, then \(\eta=1\); if all of it leaves as CO\(_2\), then \(\eta=1/2\). The carbon flux removed by oxygen is \(Cu\), with

\[
C=2\eta\,n_{\rm ox}v_{\rm ox},
\]

and the balance for a film on oxide is

\[
n_C\frac{dh}{dt}=D-L(1-u)-Cu\qquad\text{(filmed oxide)}.
\]

The factor \(u\) in the last term couples the film to the etch beneath it: the film controls how fast oxygen is released, and the oxygen controls how thick the film is. The flux \(D\) is assumed equal on both materials, and \(L\), \(\eta\) and the bare speeds are assumed constant. Fluorine set free when carbon leaves the film is not followed separately.

The oxide balance cannot be used unchanged at \(h=0\), because oxygen cannot remove carbon that is not there. Suppose that the film is absent and \(D\le C\). The oxygen released by the bare oxide can then remove all the carbon that arrives, and it does so at the flux \(D\), not \(C\). The surplus oxygen escapes and the surface stays bare. If \(D>C\), carbon is left over and a film starts to grow.

This rule can be derived from a smoother description. Let a film of thickness \(h\) capture the fraction \(1-e^{-h/\ell}\) of the released oxygen, with a capture length \(\ell\) much shorter than \(\lambda\). The steady balance on oxide becomes

\[
D=L(1-u)+Cu\left(1-e^{-h/\ell}\right).
\]

Look for a solution whose thickness is comparable with \(\ell\). Then \(h/\lambda\) is small, \(u\) is close to 1, and to leading order in \(\ell/\lambda\) the first term on the right drops out:

\[
D=C\left(1-e^{-h/\ell}\right)
\quad\Longrightarrow\quad
h=\ell\ln\frac{1}{1-d/a}.
\]

Here \(D/C=d/a\) has been used. The solution exists for \(d<a\), and its thickness goes to zero with \(\ell\). What has been called bare oxide is the limit of this residual layer. A slight thickening raises the captured oxygen and hence the carbon loss, so the layer returns to its steady thickness. The estimate requires \(d/a\) not to be too close to 1, where the logarithm becomes large.

The steady film on silicon follows by setting its balance to zero. Division by \(L\) gives \(0=d-1+u\), hence

\[
u_{\rm Si}=1-d,\qquad
h_{\rm Si}=-\lambda\ln(1-d),\qquad 0<d<1.
\]

Any deposition at all leaves a film on silicon, because at \(h=0\) the growth rate is \(D/n_C>0\). The film thickens until it absorbs enough activation to balance the deposition. At \(d=1\) only complete absorption would balance the deposition, and no film of finite thickness absorbs completely, so no steady film exists.

For oxide with a film, division of the steady balance by \(L\) gives

\[
0=d-(1-u)-au=(d-1)+(1-a)u,
\]

and therefore, for \(a\ne1\),

\[
u_{\rm ox}=\frac{1-d}{1-a}.
\]

With \(d<1\), this must lie between 0 and 1 to describe a film. It is positive if \(a<1\), and it is below 1 if \(1-d<1-a\), that is, if \(d>a\). A steady film on oxide thus requires \(a<d<1\). For \(d\le a\) the oxide is bare and \(u_{\rm ox}=1\).

For \(d<1\), and with one attenuation length for all processes, the history of the surface does not matter. The growth rate of a film on oxide is \(L/n_C\) times \((d-1)+(1-a)u\), which is a straight line in \(u\). Its value at \(u=0\) is \(d-1<0\), and its value at \(u=1\) is \(d-a\). If \(d\le a\), the line is negative for all \(0<u<1\), so every film shrinks and the oxide becomes bare. If \(a<d<1\), the line crosses zero once. Films thinner than the steady one have larger \(u\) and grow; thicker ones shrink.

The selectivity is the ratio of the etch speeds \(v_{\rm ox}u_{\rm ox}\) and \(v_{\rm Si}u_{\rm Si}\). With clean oxide,

\[
S=\frac{v_{\rm ox}}{v_{\rm Si}}\frac{1}{1-d}=\frac{S_0}{1-d},
\qquad d\le a,\quad d<1,
\]

and with films on both materials,

\[
S=S_0\,\frac{(1-d)/(1-a)}{1-d}=\frac{S_0}{1-a},
\qquad a<d<1.
\]

In each case the smaller of \(a\) and \(d\) appears, so the two results combine into

\[
S=\frac{S_0}{1-\min(a,d)},\qquad 0<d<1 .
\]

This is the function \(G\) that the dimensional argument left open. The minimum has a direct meaning. The carbon that oxygen removes in a steady state is limited either by the carbon that arrives or by the oxygen that can be supplied. While carbon is the scarcer of the two, more deposition slows silicon and leaves oxide untouched, and \(S\) rises. Once oxygen is scarcer, more deposition thickens both films.

That the second regime gives a selectivity independent of \(D\) can be read from the balances themselves. Collecting the terms in \(u\), one finds

\[
L\,u_{\rm Si}=L-D,\qquad (L-C)\,u_{\rm ox}=L-D .
\]

On either material the same margin \(L-D\) is available for transmission. On silicon, each unit of transmitted activation costs the film \(L\) of carbon removal. On oxide it costs \(L\) but returns \(C\) through oxygen. Oxide can therefore afford more transmission by the factor \(L/(L-C)\), whatever the margin is.

If \(C=0\), then \(S=S_0\) at every \(d<1\), however thick the films. In this model a film common to both materials does not create selectivity by itself; oxygen does so by making the films unequal. Nor does oxygen create the prefactor \(S_0\), which belongs to the bare surfaces. For weak deposition, \(d\ll1\) and \(d\le a\), expansion gives \(S\simeq S_0(1+d)\), so a small film brings a small gain.

Multiplying numerator and denominator by \(L\) gives a form suited to a change of \(L\) at fixed \(D\) and \(C\), for instance when free fluorine is scavenged, provided that the other fluxes and the bare etch speeds stay the same:

\[
S=S_0\,\frac{L}{L-\min(C,D)},\qquad L>D .
\]

If \(D\le C\), lowering \(L\) toward \(D\) makes \(S\) grow without bound while the oxide stays clean. If \(D>C\), the same change drives \(S\) toward the finite value \(S_0D/(D-C)\), and both etch rates go to zero. Whether oxygen can remove all the arriving carbon therefore decides between a selective etch and a general etch stop.

Round model parameters show the sizes involved. Take \(\lambda=1.5\) nm, \(n_C=40\) nm\(^{-3}\), \(n_{\rm ox}=22\) nm\(^{-3}\), \(\eta=0.8\), and bare etch rates of 300 nm/min for oxide and 400 nm/min for silicon. Then \(S_0=300/400=0.75\): without a film, silicon etches faster. With the oxide rate divided by 60 to convert minutes to seconds,

\[
C=2\times0.8\times22\times\frac{300}{60}=176\ \text{nm}^{-2}\,\text{s}^{-1}.
\]

At the first process point, \(L=220\) and \(D=132\) in the same unit, so \(a=176/220=0.8\) and \(d=132/220=0.6\). Since \(d<a\), the oxide is clean and etches at 300 nm/min. Oxygen removes all the arriving carbon and uses \(132/176=75\,\%\) of its capacity. Silicon transmits \(1-0.6=0.4\) of the activation, through a film of \(1.5\ln(1/0.4)=1.37\) nm, and etches at \(0.4\times400=160\) nm/min. The selectivity is \(300/160=1.875\).

At the second point \(D\) is raised to 198, so \(d=0.9\) exceeds \(a\). Now

\[
u_{\rm ox}=\frac{1-0.9}{1-0.8}=0.5,\qquad
u_{\rm Si}=1-0.9=0.1 .
\]

The films are \(1.5\ln2=1.04\) nm on oxide and \(1.5\ln10=3.45\) nm on silicon. The etch rates are 150 and 40 nm/min, and their ratio is 3.75, twice the value at the first point. The carbon budget on oxide closes: the plasma removes \(220\times0.5=110\), oxygen removes \(176\times0.5=88\), and their sum is the deposited 198 nm\(^{-2}\) s\(^{-1}\).

The same selectivity is available at \(d=a=0.8\), where the oxide is still clean. Silicon then etches at \(0.2\times400=80\) nm/min and \(S=300/80=3.75\). Deposition beyond this corner has halved the oxide rate at the second point without improving the selectivity. The plateau is sensitive to oxygen, however. From \(\ln S=\ln S_0-\ln(1-a)\) one has

\[
\frac{\delta S}{S}\simeq\frac{\delta a}{1-a},
\]

so at \(a=0.8\) a change of 0.01 in \(a\), with \(S_0\) held, changes \(S\) by about 5 %.

The steady formula was tested by integrating the film growth in time from bare surfaces for seven parameter sets, one of them with the oxygen capacity halved. The activation was absorbed locally in depth and the capture length was \(\ell=0.002\) nm, so that the bare state was not imposed. The largest deviation of the selectivity, relative to the formula, was 0.18 %. The residual layer accounts for this size: at the first point its predicted thickness is \(0.002\ln4\) nm, and division by \(\lambda=1.5\) nm gives a loss of transmission of 0.18 %. Halving \(\ell\) from 0.004 to 0.002 nm reduced the loss by a factor of 1.993, against the leading-order value of 2. A capture length of 0.002 nm is far below the size of an atom and serves only to approach the limit \(\ell\ll\lambda\). With \(\ell=0.3\) nm the steady balance at the first point gives a film of 0.30 nm on oxide and \(S=1.53\) instead of 1.875. The clean-oxide selectivities are therefore upper limits within the model.

For \(0<d<1\), with one attenuation length and a very short capture length, the steady selectivity is \(S_0/[1-\min(a,d)]\): it rises with deposition while the oxide stays clean and levels off once both materials carry films. What remains is the growth and clearing of films in time, above all for \(d>1\), where silicon has no steady film, and the consequences of assuming a single attenuation length.

Numerical values quoted here were computed with a short program.
